# Counting self-energy diagrams with Hedin's equations in zero dimensions: verification in Python

```python
"""
Hedin's equations in zero dimensions, tested as a diagram-counting device.
Result under test: tadpole-free irreducible self-energy diagrams number
1, 3, 20, 189 in bare lines, and 1, 1, 6, 49 as skeletons in G and W.

Symbols (all dimensionless numbers):
  h  propagator in the total mean field     v  bare interaction
  G  full propagator                        W  screened interaction
  Sigma self-energy, P polarization, Gamma vertex, loop = factor per closed loop
  G = h + h Sigma G,  W = v + v P W,  Sigma = G W Gamma,
  P = loop G^2 Gamma,  Gamma = 1 + Gamma G^2 dSigma/dG  (v fixed)
  y = v G^2,  z = v h^2,  Z = G/h,  u = G^2 W
A power series is a list of coefficients, lowest order first.
"""
from collections import Counter
from fractions import Fraction
from itertools import combinations
from math import comb, factorial

import numpy as np
import sympy as sp

loop = sp.Symbol("loop")
ORDER = 6          # highest order kept in the series
ENUMERATED = 4     # highest order enumerated diagram by diagram


def multiply(a, b):
    return [sp.expand(sum(a[i] * b[n - i] for i in range(n + 1)))
            for n in range(ORDER + 1)]


def inverse(a):
    """Reciprocal of a series whose constant term is one."""
    result = [sp.Integer(1)]
    for n in range(1, ORDER + 1):
        result.append(sp.expand(-sum(a[k] * result[n - k]
                                     for k in range(1, n + 1))))
    return result


def raise_order(a):
    return [sp.Integer(0)] + list(a[:-1])


def one_minus(a):
    return [1 - a[0]] + [-c for c in a[1:]]


def one_plus(a):
    return [1 + a[0]] + list(a[1:])


def compose(outer, inner):
    """outer(inner(x)) for an inner series without constant term."""
    total = [sp.Integer(0)] * (ORDER + 1)
    for coefficient in reversed(outer):
        total = multiply(total, inner)
        total[0] += coefficient
    return total


def at_loop(series, value):
    return [sp.Integer(sp.sympify(c).subs(loop, value)) for c in series]


def by_loops(expression):
    """Numbers of diagrams with 0, 1, 2, ... closed loops."""
    return [int(c) for c in sp.Poly(expression, loop).all_coeffs()[::-1]]


# ---------- series solution of Hedin's equations ----------
sigma_y = [sp.Integer(0)] * (ORDER + 1)       # G*Sigma as a series in y
for _ in range(ORDER + 1):
    vertex = inverse([sp.Integer(1)] + [-(2 * n - 1) * sigma_y[n]
                                      for n in range(1, ORDER + 1)])
    y_vertex = raise_order(vertex)
    screening = inverse(one_minus([loop * c for c in y_vertex]))   # W/v
    sigma_y = multiply(y_vertex, screening)

Z = [sp.Integer(1)] + [sp.Integer(0)] * ORDER
for _ in range(ORDER + 1):
    Z = one_plus(compose(sigma_y, raise_order(multiply(Z, Z))))
bare_sigma = one_minus(inverse(Z))            # h*Sigma as a series in z

# Re-expand G*Sigma in u = y*W/v to obtain skeletons in G and W.
u_of_y = raise_order(screening)
remainder = list(sigma_y)
u_power = [sp.Integer(1)] + [sp.Integer(0)] * ORDER
skeleton_GW = [sp.Integer(0)]
for n in range(1, ORDER + 1):
    u_power = multiply(u_power, u_of_y)
    k_n = sp.expand(remainder[n])
    skeleton_GW.append(k_n)
    remainder = [sp.expand(r - k_n * p) for r, p in zip(remainder, u_power)]

Z_count = at_loop(Z, 1)
bare_count = at_loop(bare_sigma, 1)
Gv_count = at_loop(sigma_y, 1)
GW_count = at_loop(skeleton_GW, 1)

# ---------- closed recursion and Lagrange formula at loop = 1 ----------
Z_rec, s_rec = [1], [0]
for n in range(1, ORDER + 1):
    s_rec.append((2 * n - 1) * Z_rec[n - 1])
    Z_rec.append(sum(s_rec[k] * Z_rec[n - k] for k in range(1, n + 1)))
assert Z_rec == Z_count and s_rec == bare_count

inverse_Z = inverse(Z_rec)
for n in range(1, ORDER + 1):
    power = [sp.Integer(1)] + [sp.Integer(0)] * ORDER
    for _ in range(3 * n - 1):
        power = multiply(power, inverse_Z)
    assert -power[n] / (3 * n - 1) == GW_count[n]

# At loop = 1: v*P equals h*Sigma, and W/v equals G/h.
y_of_z = raise_order(multiply(Z_count, Z_count))
vP_count = compose(at_loop(y_vertex, 1), y_of_z)
W_count = compose(at_loop(screening, 1), y_of_z)
assert vP_count == bare_count
assert W_count == Z_count


# ---------- direct enumeration of Feynman diagrams ----------
def partitions(total, largest):
    if total == 0:
        yield ()
        return
    for part in range(min(total, largest), 0, -1):
        for rest in partitions(total - part, part):
            yield (part,) + rest


def pairings(vertices):
    if not vertices:
        yield []
        return
    first = vertices[0]
    for i in range(1, len(vertices)):
        for rest in pairings(vertices[1:i] + vertices[i + 1:]):
            yield [(first, vertices[i])] + rest


def connected_without(number, edges, removed):
    neighbours = [[] for _ in range(number)]
    for index, (a, b) in enumerate(edges):
        if index not in removed:
            neighbours[a].append(b)
            neighbours[b].append(a)
    seen, stack = {0}, [0]
    while stack:
        for other in neighbours[stack.pop()]:
            if other not in seen:
                seen.add(other)
                stack.append(other)
    return len(seen) == number


def enumerate_diagrams(order):
    """Count by loops: all self-energies, skeletons in G, skeletons in G and W."""
    number = 2 * order
    counts = [Counter(), Counter(), Counter()]
    all_pairings = list(pairings(list(range(number))))
    for open_length in range(1, number + 1):
        rest = number - open_length
        for loops in partitions(rest, rest):
            fermion = [(i, i + 1) for i in range(open_length - 1)]
            start = open_length
            for length in loops:
                fermion += [(start + i, start + (i + 1) % length)
                            for i in range(length)]
                start += length
            symmetry = 1       # relabellings that leave the fermion lines alone
            for length, copies in Counter(loops).items():
                symmetry *= length ** copies * factorial(copies)
            weight = Fraction(1, symmetry)
            nf = len(fermion)
            for interaction in all_pairings:
                edges = fermion + interaction
                if not all(connected_without(number, edges, (e,))
                           for e in range(len(edges))):
                    continue
                counts[0][len(loops)] += weight
                if not all(connected_without(number, edges, pair)
                           for pair in combinations(range(nf), 2)):
                    continue
                counts[1][len(loops)] += weight
                if all(connected_without(number, edges, pair)
                       for pair in combinations(range(nf, len(edges)), 2)):
                    counts[2][len(loops)] += weight
    return counts


enumerated_totals = []
for n in range(1, ENUMERATED + 1):
    found = enumerate_diagrams(n)
    for counter, series in zip(found, (bare_sigma, sigma_y, skeleton_GW)):
        polynomial = by_loops(series[n])
        for loops in range(2 * n + 1):
            expected = polynomial[loops] if loops < len(polynomial) else 0
            assert counter[loops] == expected
    enumerated_totals.append([int(sum(c.values())) for c in found])
assert [t[0] for t in enumerated_totals] == [1, 3, 20, 189]
assert [t[2] for t in enumerated_totals] == [1, 1, 6, 49]

# ---------- self-consistent GW: Gamma = 1, P = G^2 ----------
Z_gw = [sp.Integer(1)] + [sp.Integer(0)] * ORDER
for _ in range(ORDER + 1):
    y_gw = raise_order(multiply(Z_gw, Z_gw))
    Z_gw = one_plus(multiply(y_gw, inverse(one_minus(y_gw))))
gw_count = one_minus(inverse(Z_gw))
for n in range(1, ORDER + 1):
    assert gw_count[n] == Fraction(2 * comb(3 * n - 1, n - 1), 3 * n - 1)

# ---------- generating integral with loop = -2 ----------
a_inverse_g, v, source, loop_value = 1.0, 0.03, 0.5, -2
nodes, node_weights = np.polynomial.hermite.hermgauss(40)
phi = np.sqrt(2 * v) * nodes


def averages(j, a=a_inverse_g):
    """Mean field, full propagator and field variance from quadrature."""
    gaussian = node_weights * np.exp(j * phi)
    weight = gaussian * (a - phi) ** (-loop_value)
    norm = weight.sum()
    mean = (weight * phi).sum() / norm
    propagator = (gaussian * (a - phi) ** (-loop_value - 1)).sum() / norm
    variance = (weight * (phi - mean) ** 2).sum() / norm
    return mean, propagator, variance


mean, G, W = averages(source)
step = 1e-3
mean_p, G_p, _ = averages(source + step)
mean_m, G_m, _ = averages(source - step)
Gamma = -(1 / G_p - 1 / G_m) / (mean_p - mean_m)
h = 1 / (a_inverse_g - mean)
Sigma = 1 / h - 1 / G
P = 1 / v - 1 / W
Sigma_p = a_inverse_g - mean_p - 1 / G_p
Sigma_m = a_inverse_g - mean_m - 1 / G_m
dSigma_dG = (Sigma_p - Sigma_m) / (G_p - G_m)
assert abs(mean - v * (source + loop_value * G)) < 1e-12
assert abs(Sigma - G * W * Gamma) < 1e-8
assert abs(P - loop_value * G ** 2 * Gamma) < 1e-7
assert abs(Gamma - 1 - Gamma * G ** 2 * dSigma_dG) < 1e-7

# Shifting the field leaves G and h unchanged: only h and v matter.
shift = 0.1
mean_s, G_s, _ = averages(source - shift / v, a_inverse_g - shift)
assert abs(G_s - G) < 1e-10
assert abs(1 / (a_inverse_g - shift - mean_s) - h) < 1e-10

z = v * h ** 2
signed = [int(c) for c in at_loop(bare_sigma, loop_value)]
series_value = sum(c * z ** n for n, c in enumerate(signed))
# The tolerance covers the omitted seventh and higher orders at this small z.
assert abs(series_value - h * Sigma) < 2e-7

# ---------- output ----------
print("Diagram counts at loop factor 1 (number of diagrams)")
print("order | G/h | Sigma bare | skeleton G,v | skeleton G,W | sc-GW")
for n in range(1, 6):
    print(f"{n} | {Z_count[n]} | {bare_count[n]} | {Gv_count[n]} | "
          f"{GW_count[n]} | {gw_count[n]}")
print("Direct enumeration [bare, skeleton G,v, skeleton G,W] (diagrams)")
for n, totals in enumerate(enumerated_totals, 1):
    print(f"order {n}: {totals}")
print("Split by closed loops [0, 1, 2, ...] (diagrams)")
for n in range(2, 5):
    print(f"order {n}: bare {by_loops(bare_sigma[n])}, "
          f"G,v {by_loops(sigma_y[n])}, G,W {by_loops(skeleton_GW[n])}")
print("sc-GW share of bare self-energy diagrams (percent)")
for n in range(1, 5):
    print(f"order {n}: {100 * float(gw_count[n]) / float(bare_count[n]):.1f}")
print("Generating integral (all values dimensionless)")
print(f"a = {a_inverse_g}, v = {v}, j = {source}, loop = {loop_value}")
print(f"mean field = {mean:.8f}")
print(f"h = {h:.8f}")
print(f"G = {G:.8f}")
print(f"W = {W:.8f}")
print(f"Gamma = {Gamma:.8f}")
print(f"P from W = {P:.7f}")
print(f"loop*G^2*Gamma = {loop_value * G ** 2 * Gamma:.7f}")
print(f"Sigma from G = {Sigma:.8f}")
print(f"G*W*Gamma = {G * W * Gamma:.8f}")
print(f"dSigma/dG = {dSigma_dG:.7f}")
print(f"z = v*h^2 = {z:.8f}")
print(f"h*Sigma from integral = {h * Sigma:.9f}")
print(f"h*Sigma from series through order {ORDER} = {series_value:.9f}")
print(f"signed series coefficients, orders 1 to {ORDER}: {signed[1:]}")
print("finished without a failed check")
```

Output:

```
Diagram counts at loop factor 1 (number of diagrams)
order | G/h | Sigma bare | skeleton G,v | skeleton G,W | sc-GW
1 | 1 | 1 | 1 | 1 | 1
2 | 4 | 3 | 2 | 1 | 2
3 | 27 | 20 | 10 | 6 | 7
4 | 248 | 189 | 82 | 49 | 30
5 | 2830 | 2232 | 898 | 542 | 143
Direct enumeration [bare, skeleton G,v, skeleton G,W] (diagrams)
order 1: [1, 1, 1]
order 2: [3, 2, 1]
order 3: [20, 10, 6]
order 4: [189, 82, 49]
Split by closed loops [0, 1, 2, ...] (diagrams)
order 2: bare [2, 1], G,v [1, 1], G,W [1]
order 3: bare [10, 9, 1], G,v [4, 5, 1], G,W [4, 2]
order 4: bare [74, 91, 23, 1], G,v [27, 40, 14, 1], G,W [27, 22]
sc-GW share of bare self-energy diagrams (percent)
order 1: 100.0
order 2: 66.7
order 3: 35.0
order 4: 15.9
Generating integral (all values dimensionless)
a = 1.0, v = 0.03, j = 0.5, loop = -2
mean field = -0.04408671
h = 0.95777486
G = 0.98477842
W = 0.02830836
Gamma = 1.02698934
P from W = -1.9919250
loop*G^2*Gamma = -1.9919250
Sigma from G = 0.02862985
G*W*Gamma = 0.02862985
dSigma/dG = 0.0270987
z = v*h^2 = 0.02751998
h*Sigma from integral = 0.027420953
h*Sigma from series through order 6 = 0.027420967
signed series coefficients, orders 1 to 6: [1, 0, -4, -24, -108, -400]
finished without a failed check
```
